# Spontaneous emission of an in-plane dipole midway between parallel mirrors: verification in Python

```python
"""Spontaneous emission of a dipole between two perfect parallel mirrors.

Result under test, for an in-plane dipole at height z in a gap of width L:
    rate / free rate = 3/(2x) * sum_{1<=m<=x} (1 + m^2/x^2) sin^2(m pi z/L)
x = 2 n L / wavelength (spacing in half wavelengths), n = index of the gap.
At the centre the rate is 0 for x < 1 and tends to 3 as x -> 1 from above.
'Free' means the same medium without mirrors.
"""
import numpy as np
import sympy as sp
from scipy import constants as const


def mode_rate(x, height=0.5):
    """Derived formula; height = z/L."""
    m = np.arange(1, int(np.floor(x)) + 1)
    return 1.5 / x * np.sum((1 + (m / x)**2) * np.sin(m * np.pi * height)**2)


def image_rate(x, height=0.5, vertical=False, reach=3000.0):
    """Free rate plus work done by the fields of all image dipoles.
    A slow Gaussian weight makes the conditionally convergent sum definite."""
    j = np.arange(-int(6 * reach), int(6 * reach) + 1)
    same = 2.0 * np.abs(j[j != 0])
    mirrored = 2.0 * np.abs(j - height)

    def response(distance):
        xi = np.pi * x * distance
        if vertical:
            f = 3 * (np.sin(xi) / xi**3 - np.cos(xi) / xi**2)
        else:
            f = 1.5 * (np.sin(xi) / xi + np.cos(xi) / xi**2
                       - np.sin(xi) / xi**3)
        return np.sum(f * np.exp(-(distance / reach)**2))

    sign = 1 if vertical else -1
    return 1 + response(same) + sign * response(mirrored)


def box_rate(x, height=0.5, side=400.0, width=0.02):
    """Golden rule as an explicit sum over modes of a wide box (k = v = 1).
    The delta function is a narrow Gaussian; lateral Bloch-periodic walls."""
    gap = np.pi * x
    count = int(1.3 * side / (2 * np.pi)) + 1
    line = 2 * np.pi * (np.arange(-count, count) + 0.5) / side
    kx, ky = np.meshgrid(line, line)
    kappa2 = kx**2 + ky**2
    total = 0.0
    for m in range(1, int(1.3 * x) + 2):
        q = m * np.pi / gap
        k2 = kappa2 + q**2
        te = 2 * np.sin(q * height * gap)**2 * ky**2 / kappa2
        tm = 2 * np.sin(q * height * gap)**2 * q**2 / k2 * kx**2 / kappa2
        delta = np.exp(-0.5 * ((np.sqrt(k2) - 1) / width)**2)
        total += np.sum((te + tm) * delta) / (width * np.sqrt(2 * np.pi))
    return 3 * np.pi**2 / (side**2 * gap) * total


NODES, WEIGHTS = np.polynomial.legendre.leggauss(600)


def metal_rate(x, eps_ratio):
    """Central in-plane dipole between thick metal mirrors.
    eps_ratio = metal permittivity / gap permittivity.
    The wavevector path runs below the guided-mode poles."""
    def integrand(u):
        w = 1j * np.sqrt(u**2 - 1 + 0j)
        w_metal = 1j * np.sqrt(u**2 - eps_ratio + 0j)
        rho_s = (w - w_metal) / (w + w_metal)
        rho_p = (w_metal / eps_ratio - w) / (w_metal / eps_ratio + w)
        phase = np.exp(1j * np.pi * x * w)
        g_s = (1 + rho_s * phase) / (1 - rho_s * phase)
        g_p = (1 + rho_p * phase) / (1 - rho_p * phase)
        return u / w * (g_s + w**2 * g_p)

    t = 0.5 * (NODES + 1)
    end, depth, far = 3.0, 0.8, 15.0
    path = end * t - 1j * depth * np.sin(np.pi * t)
    slope = end - 1j * depth * np.pi * np.cos(np.pi * t)
    near = np.sum(0.5 * WEIGHTS * integrand(path) * slope)
    tail = np.sum(0.5 * WEIGHTS * integrand(end + (far - end) * t))
    return 0.75 * (near + (far - end) * tail).real


# ---- Mode fields: Maxwell conditions and normalization, symbolically
X, Z = sp.symbols('X Z', real=True)
GAP, KAP = sp.symbols('GAP KAP', positive=True)
order = sp.symbols('order', integer=True, positive=True)
Q = order * sp.pi / GAP
K = sp.sqrt(Q**2 + KAP**2)
wave = sp.exp(sp.I * KAP * X)
te_y = sp.sqrt(2) * sp.sin(Q * Z)
tm_x = sp.sqrt(2) * Q / K * sp.sin(Q * Z)
tm_z = sp.sqrt(2) * sp.I * KAP / K * sp.cos(Q * Z)
assert sp.simplify(sp.diff(tm_x * wave, X) + sp.diff(tm_z * wave, Z)) == 0
for part in (te_y, tm_x, tm_z):
    field = part * wave
    assert sp.simplify(sp.diff(field, X, 2) + sp.diff(field, Z, 2)
                       + K**2 * field) == 0
for part in (te_y, tm_x):
    assert sp.simplify(part.subs(Z, 0)) == 0
    assert sp.simplify(part.subs(Z, GAP)) == 0
norm_te = sp.integrate(te_y**2, (Z, 0, GAP)) / GAP
norm_tm = sp.integrate(tm_x**2 + tm_z * sp.conjugate(tm_z), (Z, 0, GAP)) / GAP
assert sp.simplify(norm_te - 1) == 0
assert sp.simplify(norm_tm - 1) == 0

# ---- Rate formula against image sums and explicit box modes
for x, height in [(0.6, 0.5), (0.98, 0.5), (1.02, 0.5), (1.5, 0.5),
                  (2.6, 0.3), (2.9, 0.5), (3.1, 0.5), (7.4, 0.5)]:
    assert abs(image_rate(x, height) - mode_rate(x, height)) < 1e-4
for x, height in [(0.7, 0.5), (1.5, 0.5), (2.6, 0.3), (3.4, 0.5)]:
    # tolerance: finite width of the Gaussian standing for the delta function
    assert abs(box_rate(x, height) - mode_rate(x, height)) < 5e-3
at_threshold = image_rate(1.0)
assert abs(at_threshold - 1.5) < 1e-3      # Gaussian weight costs about 2e-4
just_above = image_rate(1.002)
just_below = image_rate(0.998)
assert abs(just_above - 3) < 0.02 and abs(just_below) < 1e-3
for odd in (1, 3, 5):
    step = image_rate(odd + 0.002) - image_rate(odd - 0.002)
    assert abs(step - 3 / odd) < 0.02      # finite distance from the step
assert abs(image_rate(2.002) - image_rate(1.998)) < 0.01
assert abs(image_rate(200.0) - 1) < 0.01
# vertical dipole below the first cut-off: only the uniform mode remains
for x in (0.5, 0.9):
    assert abs(image_rate(x, vertical=True) - 1.5 / x) < 1e-3

# ---- Fresnel integral: nearly perfect mirrors, then the shifted cut-off
for x in (0.7, 1.5, 3.4):
    assert abs(metal_rate(x, -1e8) - mode_rate(x)) < 2e-3

# ---- Worked example: InGaAs well in GaAs, rough typical values
wavelength = 980.0        # nm
index = 3.5
tau_rad, tau_non = 1.0, 5.0        # ns
eps_metal = -40 + 2.5j
line_fwhm = 0.050         # eV
offset = 5.0              # nm
vertical_share = 0.05
half_wave = wavelength / (2 * index)
photon = const.h * const.c / (wavelength * 1e-9) / const.e
eps_ratio = eps_metal / index**2
x_cut = 2 / np.pi * np.arctan(np.sqrt(-eps_ratio.real))
assert abs(metal_rate(0.97 * x_cut, eps_ratio.real)) < 2e-3
assert metal_rate(1.03 * x_cut, eps_ratio.real) > 1

print(f"Vacuum wavelength: {wavelength:.0f} nm; gap index: {index:.1f}")
print(f"Photon energy: {photon:.4f} eV")
print(f"Half-wave spacing in the medium: {half_wave:.1f} nm")
print("Perfect mirrors, central in-plane dipole, rate / free rate:")
for spacing in (100, 160, 210, 280, 350, 500):
    print(f"  spacing {spacing} nm: {mode_rate(spacing / half_wave):.4f}")
for odd in (1, 3, 5):
    low, high = mode_rate(odd - 1e-9), mode_rate(odd + 1e-9)
    print(f"  limits at {odd * half_wave:.0f} nm: "
          f"below {low:.4f}, above {high:.4f}")
print(f"Image sum at x = 0.998: {just_below:.4f}")
print(f"Image sum at x = 1 exactly: {at_threshold:.4f}")
print(f"Image sum at x = 1.002: {just_above:.4f}")
print(f"Image sum at x = 200: {image_rate(200.0):.4f}")

print(f"Free radiative lifetime: {tau_rad:.1f} ns; "
      f"nonradiative: {tau_non:.1f} ns")
for label, factor in (("no mirrors", 1.0),
                      ("just below step", mode_rate(1 - 1e-9)),
                      ("just above step", mode_rate(1 + 1e-9))):
    radiative = factor / tau_rad
    total = radiative + 1 / tau_non
    print(f"  {label}: lifetime {1 / total:.4f} ns, "
          f"internal efficiency {100 * radiative / total:.1f} %")

print(f"Metal permittivity: {eps_metal.real:.0f} + {eps_metal.imag:.1f}i")
print(f"First cut-off, lossless metal: {x_cut * half_wave:.1f} nm")
print("Lossy metal mirrors, total decay rate / free rate:")
for spacing in (70, 80, 90, 100, 110, 140):
    value = metal_rate(spacing / half_wave, eps_ratio)
    print(f"  spacing {spacing} nm: {value:.3f}")
scan = np.arange(60.0, 201.0, 1.0)
rates = np.array([metal_rate(s / half_wave, eps_ratio) for s in scan])
best = int(np.argmax(rates))
print(f"  largest on 60-200 nm: {rates[best]:.3f} at {scan[best]:.0f} nm")

print(f"Perfect mirrors, fixed index, line FWHM: {1000 * line_fwhm:.0f} meV")
print(f"  same width as a spacing: {half_wave * line_fwhm / photon:.2f} nm")
sigma = line_fwhm / np.sqrt(8 * np.log(2))
energies = photon + sigma * np.linspace(-6, 6, 6001)
shape = np.exp(-0.5 * ((energies - photon) / sigma)**2)
shape /= shape.sum()
for spacing in (130, 135, 140, 145, 150):
    local = [mode_rate(spacing / half_wave * e / photon) for e in energies]
    print(f"  line-averaged rate at {spacing} nm: {np.dot(shape, local):.3f}")
shifted = mode_rate(1 + 1e-9, 0.5 + offset / half_wave)
print(f"Perfect-mirror rate just above step, {offset:.0f} nm off centre: {shifted:.3f}")
leak = vertical_share * image_rate(0.998, vertical=True)
print(f"Perfect-mirror rate just below step from {100 * vertical_share:.0f} % "
      f"vertical dipole: {leak:.3f}")
natural = const.hbar / (tau_rad * 1e-9) / const.e
print(f"Natural linewidth of free emitter: {1e6 * natural:.3f} ueV")
print(f"  as a spacing, fixed index: {half_wave * natural / photon:.1e} nm")
print("checks complete")
```

Output:

```
Vacuum wavelength: 980 nm; gap index: 3.5
Photon energy: 1.2651 eV
Half-wave spacing in the medium: 140.0 nm
Perfect mirrors, central in-plane dipole, rate / free rate:
  spacing 100 nm: 0.0000
  spacing 160 nm: 2.3174
  spacing 210 nm: 1.4444
  spacing 280 nm: 0.9375
  spacing 350 nm: 0.6960
  spacing 500 nm: 1.1693
  limits at 140 nm: below 0.0000, above 3.0000
  limits at 420 nm: below 0.5556, above 1.5556
  limits at 700 nm: below 0.7200, above 1.3200
Image sum at x = 0.998: -0.0000
Image sum at x = 1 exactly: 1.4998
Image sum at x = 1.002: 2.9880
Image sum at x = 200: 1.0000
Free radiative lifetime: 1.0 ns; nonradiative: 5.0 ns
  no mirrors: lifetime 0.8333 ns, internal efficiency 83.3 %
  just below step: lifetime 5.0000 ns, internal efficiency 0.0 %
  just above step: lifetime 0.3125 ns, internal efficiency 93.7 %
Metal permittivity: -40 + 2.5i
First cut-off, lossless metal: 95.0 nm
Lossy metal mirrors, total decay rate / free rate:
  spacing 70 nm: 0.167
  spacing 80 nm: 0.208
  spacing 90 nm: 0.491
  spacing 100 nm: 4.761
  spacing 110 nm: 3.829
  spacing 140 nm: 2.158
  largest on 60-200 nm: 4.812 at 99 nm
Perfect mirrors, fixed index, line FWHM: 50 meV
  same width as a spacing: 5.53 nm
  line-averaged rate at 130 nm: 0.000
  line-averaged rate at 135 nm: 0.041
  line-averaged rate at 140 nm: 1.462
  line-averaged rate at 145 nm: 2.740
  line-averaged rate at 150 nm: 2.622
Perfect-mirror rate just above step, 5 nm off centre: 2.962
Perfect-mirror rate just below step from 5 % vertical dipole: 0.075
Natural linewidth of free emitter: 0.658 ueV
  as a spacing, fixed index: 7.3e-05 nm
checks complete
```
